# The greatest coverage contrast in first-order inhibitor uptake: verification in Python

```python
"""
Greatest coverage contrast in irreversible first-order inhibitor uptake.

Result under test: two initially bare surfaces obey
    d(theta)/dt = k (1 - theta),   r = k_fast / k_slow > 1.
The difference theta_fast - theta_slow has the greatest value
    (1 - 1/r) * r**(-1/(r-1))   at   t = ln(r) / (k_fast - k_slow).
theta : occupied fraction of the saturation density of a surface
k     : sticking probability * gas flux / saturation density (1/s)
u     : k_slow * t, the dimensionless exposure
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq


def peak_formula(r):
    return (1 - 1 / r) * r ** (-1 / (r - 1))


def locate_max(func, low, high):
    """Global search on a grid, then local refinement."""
    grid = np.geomspace(low, high, 4000)
    i = int(np.argmax(func(grid)))
    assert 0 < i < len(grid) - 1
    res = minimize_scalar(lambda x: -func(x), method="bounded",
                          bounds=(grid[i - 1], grid[i + 1]),
                          options={"xatol": 1e-12})
    return res.x, float(func(res.x))


def integrate_uptake(k_fast, k_slow, t_end, order=1, pressure=lambda t: 1.0):
    """Numerical solution of the rate equations from bare surfaces."""
    rates = np.array([k_fast, k_slow])
    out = solve_ivp(lambda t, y: rates * pressure(t) * (1 - y) ** order,
                    (0, t_end), [0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12, dense_output=True)
    assert out.success
    return out.sol


def contrast(u, r):
    return np.exp(-u) - np.exp(-r * u)


# --- exponential uptake law from random hits on a lattice of sites
rng = np.random.default_rng(7)
n_sites, hits_per_site = 100000, 40
for stick in (0.05, 0.005):
    occupied = np.zeros(n_sites, dtype=bool)
    hit_site = rng.integers(0, n_sites, n_sites * hits_per_site)
    reacts = rng.random(hit_site.size) < stick
    occupied[hit_site[reacts]] = True   # a hit on a full site changes nothing
    # five standard deviations of the sampled coverage are below 0.008
    assert abs(occupied.mean() - (1 - np.exp(-stick * hits_per_site))) < 0.008

# --- greatest contrast and its time from the integrated rate equations
for r in (1.5, 3.0, 10.0, 100.0, 1000.0):
    sol = integrate_uptake(r, 1.0, 10.0)
    u_num, d_num = locate_max(lambda t: sol(t)[0] - sol(t)[1], 1e-4, 9.9)
    assert abs(d_num - peak_formula(r)) < 1e-6
    assert abs(u_num / (np.log(r) / (r - 1)) - 1) < 1e-3

# --- r below one: the formula gives the negative extremum
sol = integrate_uptake(0.2, 1.0, 30.0)
_, depth = locate_max(lambda t: sol(t)[1] - sol(t)[0], 1e-3, 29.0)
assert abs(-depth - peak_formula(0.2)) < 1e-6

# --- slope in r, from differences of numerically found maxima
r0, h = 5.0, 0.01
upper = locate_max(lambda u: contrast(u, r0 + h), 1e-4, 10)[1]
lower = locate_max(lambda u: contrast(u, r0 - h), 1e-4, 10)[1]
slope = (np.log(upper) - np.log(lower)) / (2 * h)
assert abs(slope / (np.log(r0) / (r0 - 1) ** 2) - 1) < 1e-4

# --- limits of large r and of r near one, in high precision
mp.mp.dps = 50
big = mp.mpf(10) ** 6
log_big = mp.log(big)
rest = peak_formula(big) - 1 + (log_big + 1) / big
assert abs(rest * big ** 2 / log_big ** 2 - 0.5) < 1e-4
eps = mp.mpf(10) ** -4
assert abs((1 - peak_formula(1 + eps) * mp.e / eps) / eps - 0.5) < 1e-3

# --- worked example: rough round values, regime of acetylacetone dosing
molar_mass = 5 * 12.011 + 8 * 1.008 + 2 * 15.999     # g/mol, C5H8O2
p_torr, temp = 0.010, 423.0
stick_fast, stick_slow = 1e-3, 1e-5
site_density = 2.0                                  # 1/nm^2, both surfaces
mass = molar_mass * 1e-3 / const.N_A
kT = const.k * temp
p_pa = p_torr * const.torr
flux_si = p_pa / np.sqrt(2 * np.pi * mass * kT)
mean_flux_speed = np.sqrt(kT / mass) * quad(
    lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(p_pa / kT * mean_flux_speed / flux_si - 1) < 1e-8
flux = flux_si * 1e-18                              # 1/(nm^2 s)
k_fast = stick_fast * flux / site_density
k_slow = stick_slow * flux / site_density
ratio = k_fast / k_slow
t_best = np.log(ratio) / (k_fast - k_slow)
u_best = k_slow * t_best
d_best = peak_formula(ratio)
sol = integrate_uptake(k_fast, k_slow, 20.0)
cov_fast, cov_slow = sol(t_best)
t_num, d_num = locate_max(lambda t: sol(t)[0] - sol(t)[1], 1e-3, 19.0)
assert abs(d_num - d_best) < 1e-6 and abs(t_num / t_best - 1) < 1e-3
d_half = float(sol(t_best / 2)[0] - sol(t_best / 2)[1])
d_double = float(sol(2 * t_best)[0] - sol(2 * t_best)[1])

# --- curvature at the maximum
step = 1e-4
curv = (contrast(u_best + step, ratio) - 2 * contrast(u_best, ratio)
        + contrast(u_best - step, ratio)) / step ** 2
assert abs(curv / d_best / (-ratio) - 1) < 1e-3
eps_t = 0.10
loss_quadratic = ratio * np.log(ratio) ** 2 * eps_t ** 2 / (2 * (ratio - 1) ** 2)
loss_late = 1 - contrast(u_best * (1 + eps_t), ratio) / d_best
loss_early = 1 - contrast(u_best * (1 - eps_t), ratio) / d_best
# the cubic terms of the two sides cancel in the mean
assert abs((loss_late + loss_early) / 2 / loss_quadratic - 1) < 0.05

# --- slow pressure rise: same peak contrast, same dose, later time
rise = 0.3
ramp = integrate_uptake(k_fast, k_slow, 20.0,
                        pressure=lambda t: 1 - np.exp(-t / rise))
t_ramp, d_ramp = locate_max(lambda t: ramp(t)[0] - ramp(t)[1], 1e-2, 19.0)
dose_time = quad(lambda t: 1 - np.exp(-t / rise), 0, t_ramp)[0]
assert abs(d_ramp - d_best) < 1e-6 and abs(dose_time / t_best - 1) < 1e-3

# --- other measures: coverage ratio falls, growth selectivity rises
times = np.linspace(0.001, 12 / k_fast, 300)
th_f, th_s = sol(times)
growth_sel = (th_f - th_s) / (2 - th_f - th_s)
assert np.all(np.diff(th_f / th_s) < 0) and np.all(np.diff(growth_sel) > 0)
assert abs(th_f[0] / th_s[0] / ratio - 1) < 0.01
assert np.max(np.abs(growth_sel - np.tanh((k_fast - k_slow) * times / 2))) < 1e-4
sel_best = (cov_fast - cov_slow) / (2 - cov_fast - cov_slow)
assert abs(sel_best - (ratio - 1) / (ratio + 1)) < 1e-6

# --- neglected effect: each molecule needs two free sites
# (1 - theta)**2 ignores correlations between sites; pairs that stay where
# they land on a lattice lose less contrast
pair = integrate_uptake(k_fast, k_slow, 20.0, order=2)
t_pair, d_pair = locate_max(lambda t: pair(t)[0] - pair(t)[1], 1e-3, 19.0)
root = np.sqrt(ratio)
assert abs(d_pair - (root - 1) / (root + 1)) < 1e-6
assert abs(t_pair * k_slow * root - 1) < 1e-3

# --- neglected effects: defects, unequal dose, temperature error
defects = 0.05
d_defect = locate_max(lambda u: (1 - np.exp(-ratio * u))
                      - (1 - defects) * (1 - np.exp(-u))
                      - defects * (1 - np.exp(-ratio * u)), 1e-4, 10)[1]
dose_part = 0.5
uneven = integrate_uptake(dose_part * k_fast, k_slow, 20.0)
d_uneven = locate_max(lambda t: uneven(t)[0] - uneven(t)[1], 1e-3, 19.0)[1]
assert abs(d_uneven - peak_formula(dose_part * ratio)) < 1e-6
barrier_gap = kT * np.log(ratio) / const.e          # eV, equal prefactors
ratio_hot = np.exp(barrier_gap * const.e / (const.k * (temp + 10)))
d_hot = locate_max(lambda u: contrast(u, ratio_hot), 1e-4, 10)[1]

# --- neglected effects: desorption, gas supply, local depletion
attempt, bind_ev, purge = 1e13, 1.5, 10.0
k_des = attempt * np.exp(-bind_ev * const.e / kT)
purge_loss = -np.expm1(-k_des * purge)
bind_one_percent = kT / const.e * np.log(attempt * purge / -np.log(0.99))
gap_m = 0.01
gas_stock = p_pa / kT * gap_m * 1e-18               # 1/nm^2 of wafer
total_torr, diameter = 1.0, 0.5e-9
free_path = kT / (np.sqrt(2) * np.pi * diameter ** 2 * total_torr * const.torr)

# --- rate ratio needed for a wanted contrast, checked by direct search
needed = {}
for target in (0.90, 0.99):
    needed[target] = brentq(lambda r: peak_formula(r) - target, 1.01, 1e5)
    found = locate_max(lambda u: contrast(u, needed[target]), 1e-5, 10)[1]
    assert abs(found - target) < 1e-9

print(f"molar mass of C5H8O2: {molar_mass:.2f} g/mol")
print(f"inhibitor pressure: {p_torr*1e3:.1f} mTorr")
print(f"temperature: {temp:.0f} K")
print(f"sticking, fast and slow: {stick_fast:.0e}, {stick_slow:.0e}")
print(f"saturation density: {site_density:.1f} nm^-2")
print(f"gas flux: {flux:.4g} nm^-2 s^-1")
print(f"k fast: {k_fast:.4f} s^-1")
print(f"k slow: {k_slow:.6f} s^-1")
print(f"rate ratio r: {ratio:.1f}")
print(f"best dimensionless exposure u: {u_best:.5f}")
print(f"best exposure time: {t_best:.4f} s")
print(f"best dose: {p_torr*t_best*1e3:.3f} mTorr s")
print(f"coverage, fast surface: {cov_fast:.5f}")
print(f"coverage, slow surface: {cov_slow:.5f}")
print(f"greatest contrast, formula: {d_best:.5f}")
print(f"greatest contrast, integrated: {d_num:.5f}")
print(f"contrast at half the best time: {d_half:.4f}")
print(f"contrast at twice the best time: {d_double:.4f}")
print(f"10% timing error, quadratic loss: {loss_quadratic*100:.3f} %")
print(f"10% late, actual loss: {loss_late*100:.3f} %")
print(f"10% early, actual loss: {loss_early*100:.3f} %")
print(f"growth selectivity at best time: {sel_best:.4f}")
print(f"pressure rise time: {rise:.1f} s")
print(f"best time with slow rise: {t_ramp:.4f} s")
print(f"greatest contrast with slow rise: {d_ramp:.5f}")
for r in (2.0, 10.0, 100.0, 1000.0):
    print(f"greatest contrast at r = {r:.0f}: {peak_formula(r):.4f}")
for target, r in needed.items():
    print(f"r needed for contrast {target:.2f}: {r:.1f}")
print(f"uncorrelated two-site law, greatest contrast: {d_pair:.4f}")
print(f"uncorrelated two-site law, best time: {t_pair:.3f} s")
print(f"fast defect share on slow surface: {defects*100:.0f} %")
print(f"greatest contrast with defects: {d_defect:.4f}")
print(f"dose share on fast surface: {dose_part:.2f}")
print(f"greatest contrast, unequal dose: {d_uneven:.4f}")
print(f"barrier difference giving r: {barrier_gap:.4f} eV")
print(f"r when 10 K hotter: {ratio_hot:.2f}")
print(f"greatest contrast, 10 K hotter: {d_hot:.4f}")
print(f"desorption attempt rate: {attempt:.0e} s^-1")
print(f"binding energy: {bind_ev:.2f} eV")
print(f"desorption rate: {k_des:.2e} s^-1")
print(f"purge time: {purge:.0f} s")
print(f"coverage share lost in purge: {purge_loss*100:.4f} %")
print(f"binding energy for 1% purge loss: {bind_one_percent:.3f} eV")
print(f"gas gap above wafer: {gap_m*100:.1f} cm")
print(f"inhibitor held in gap: {gas_stock:.3f} nm^-2")
print(f"total pressure with carrier: {total_torr:.1f} Torr")
print(f"collision diameter: {diameter*1e9:.1f} nm")
print(f"mean free path, all molecules taken as identical: {free_path*1e6:.1f} um")
print("all good")
```

Printed output:

```
molar mass of C5H8O2: 100.12 g/mol
inhibitor pressure: 10.0 mTorr
temperature: 423 K
sticking, fast and slow: 1e-03, 1e-05
saturation density: 2.0 nm^-2
gas flux: 1.707e+04 nm^-2 s^-1
k fast: 8.5348 s^-1
k slow: 0.085348 s^-1
rate ratio r: 100.0
best dimensionless exposure u: 0.04652
best exposure time: 0.5450 s
best dose: 5.450 mTorr s
coverage, fast surface: 0.99045
coverage, slow surface: 0.04545
greatest contrast, formula: 0.94500
greatest contrast, integrated: 0.94500
contrast at half the best time: 0.8793
contrast at twice the best time: 0.9111
10% timing error, quadratic loss: 0.108 %
10% late, actual loss: 0.093 %
10% early, actual loss: 0.127 %
growth selectivity at best time: 0.9802
pressure rise time: 0.3 s
best time with slow rise: 0.8259 s
greatest contrast with slow rise: 0.94500
greatest contrast at r = 2: 0.2500
greatest contrast at r = 10: 0.6968
greatest contrast at r = 100: 0.9450
greatest contrast at r = 1000: 0.9921
r needed for contrast 0.90: 46.9
r needed for contrast 0.99: 760.5
uncorrelated two-site law, greatest contrast: 0.8182
uncorrelated two-site law, best time: 1.172 s
fast defect share on slow surface: 5 %
greatest contrast with defects: 0.8978
dose share on fast surface: 0.50
greatest contrast, unequal dose: 0.9048
barrier difference giving r: 0.1679 eV
r when 10 K hotter: 89.91
greatest contrast, 10 K hotter: 0.9401
desorption attempt rate: 1e+13 s^-1
binding energy: 1.50 eV
desorption rate: 1.34e-05 s^-1
purge time: 10 s
coverage share lost in purge: 0.0134 %
binding energy for 1% purge loss: 1.343 eV
gas gap above wafer: 1.0 cm
inhibitor held in gap: 2.283 nm^-2
total pressure with carrier: 1.0 Torr
collision diameter: 0.5 nm
mean free path, all molecules taken as identical: 39.4 um
all good
```
